# Subband filling and Fermi level of a free-electron slab

A metal film confines its electrons across its thickness, so its Fermi level depends on the film width. This guide derives that dependence. At each **Predict** prompt, cover the lines below it and write down your own next step first.

## 1. Premises and conventions

1. The electrons are independent particles of mass $m$ with spin degeneracy 2, at temperature $T=0$.
2. The potential is zero for $0<z<L$ and infinite elsewhere. The width $L$ is the distance between these hard walls, and energies are measured from the potential floor.
3. The film is periodic in the plane over an area $A$ large enough for sums over in-plane wavevectors to become integrals.
4. The mean electron density $n$, which is the number of electrons divided by $AL$, stays fixed as $L$ varies.

The Fermi wavevector $k_F$ of the film is defined by $E_F=\hbar^2k_F^2/(2m)$. The bulk metal of the same density has the Fermi wavevector $k_\infty$. Two spin states per volume $(2\pi)^3$ of wavevector space (per unit volume of metal), filled up to radius $k_\infty$, give

$$n=\frac{2}{(2\pi)^3}\,\frac{4\pi k_\infty^3}{3}=\frac{k_\infty^3}{3\pi^2}. \tag{1}$$

## 2. From one wall to the other

The potential is a function of $z$ alone, so the states separate into an in-plane plane wave of wavevector $\mathbf q$ and a factor $\psi(z)$ with

$$-\psi''=\kappa^2\psi,\qquad \psi(0)=\psi(L)=0.$$

Multiplying by $\psi^*$ and integrating by parts gives $\int|\psi'|^2dz=\kappa^2\int|\psi|^2dz$. Hence $\kappa^2>0$, because a constant $\psi$ that vanishes at the walls is zero everywhere.

**Predict:** which values of $\kappa$ survive the two boundary conditions?

The condition at $z=0$ leaves $\psi\propto\sin\kappa z$. The condition at $z=L$ then requires $\kappa L=j\pi$ with $j=1,2,3,\dots$ The energies are

$$E_j(q)=\frac{\hbar^2}{2m}\left[\left(\frac{\pi j}{L}\right)^2+q^2\right]. \tag{2}$$

Each $j$ labels a subband, whose bottom lies at $q=0$.

## 3. How many electrons does one subband hold?

At $T=0$ the states with $E_j(q)\le E_F$ are filled. By (2), this means $q^2\le k_F^2-(\pi j/L)^2$.

**Predict:** what shape do the filled states of one subband form in the $\mathbf q$ plane, and how does their number depend on its size?

They form a disc. With two spin states per area $(2\pi)^2/A$ of the $\mathbf q$ plane, the number of electrons per unit film area in subband $j$ is

$$N_j=\frac{2}{(2\pi)^2}\,\pi\left[k_F^2-\left(\frac{\pi j}{L}\right)^2\right]=\frac{1}{2\pi}\left[k_F^2-\left(\frac{\pi j}{L}\right)^2\right]. \tag{3}$$

This holds when the bracket is positive; otherwise the subband is empty. Let $n_0$ be the number of subbands with $N_j>0$. By this convention a subband whose bottom just touches the Fermi level still counts as empty, so

$$n_0\pi<k_FL\le(n_0+1)\pi. \tag{4}$$

## 4. The Fermi level at given filling

The total number per unit area must be $nL$.

**Predict:** sum (3) over the occupied subbands. Which finite sum do you need?

You need $\sum_{j=1}^{n_0}j^2=n_0(n_0+1)(2n_0+1)/6$. The count becomes

$$nL=\frac{1}{2\pi}\left[n_0k_F^2-\frac{\pi^2}{L^2}\,\frac{n_0(n_0+1)(2n_0+1)}{6}\right].$$

Multiply by $2\pi$, move the second term to the left and divide by $n_0$:

$$\boxed{k_F^2=\frac{2\pi nL}{n_0}+\left(\frac{\pi}{L}\right)^2\frac{(n_0+1)(2n_0+1)}{6}} \tag{5}$$

The first term shares the electrons among $n_0$ discs. The second is the mean of $(\pi j/L)^2$ over the occupied subbands.

## 5. Which $n_0$ belongs to a given width?

Equation (5) needs $n_0$, and $n_0$ depends on $k_F$ through (4). Dimensionless variables resolve this:

$$x=\frac{k_\infty L}{\pi},\qquad y=\frac{k_FL}{\pi}.$$

From (1), $2nL^3/\pi=2x^3/3$. Multiplying (5) by $L^2/\pi^2$ therefore gives

$$y^2=\frac{2x^3}{3n_0}+\frac{(n_0+1)(2n_0+1)}{6}. \tag{6}$$

**Predict:** at what value of $y$ does subband number $M=n_0+1$ begin to fill?

Its bottom meets the Fermi level when $k_F=M\pi/L$, that is, at $y=M$. Put $n_0=M-1$ and $y=M$ into (6) and solve for the threshold $x_M$:

$$x_M^3=\frac{3(M-1)}{2}\left[M^2-\frac{M(2M-1)}{6}\right]=\frac{M(M-1)(4M+1)}{4}. \tag{7}$$

Now approach the same point from the other side, with $n_0=M$. Equation (6) gives

$$y^2=\frac{(M-1)(4M+1)}{6}+\frac{(M+1)(2M+1)}{6}=M^2.$$

The two branches meet, so $k_F$ is continuous at the threshold. On each branch $y$ grows with $x$, from $n_0$ at $x_{n_0}$ to $n_0+1$ at $x_{n_0+1}$. The thresholds start at $x_1=0$ and increase without bound. Every width therefore belongs to one branch, found from

$$x_{n_0}<x\le x_{n_0+1}. \tag{8}$$

## 6. Why the thresholds are cusps

To compare the film with the bulk, divide (6) by $x^2$:

$$f(x)=\frac{E_F}{E_\infty}=\frac{k_F^2}{k_\infty^2}=\frac{2x}{3n_0}+\frac{(n_0+1)(2n_0+1)}{6x^2}, \tag{9}$$

where $E_\infty=\hbar^2k_\infty^2/(2m)$. At fixed density, $x$ is proportional to the film width.

**Predict:** does $f$ rise or fall along a branch?

It does both. Within a branch,

$$f'(x)=\frac{2}{3n_0}-\frac{(n_0+1)(2n_0+1)}{3x^3},\qquad f''(x)=\frac{(n_0+1)(2n_0+1)}{x^4}>0.$$

The slope vanishes at $x_*$, with

$$x_*^3=\frac{n_0(n_0+1)(2n_0+1)}{2}. \tag{10}$$

Does this point lie inside the branch? Multiply the cubes by $4/n_0$ and compare:

$$(n_0-1)(4n_0+1)<(n_0+1)(4n_0+2)<(n_0+1)(4n_0+5).$$

The three expressions belong to $x_{n_0}$, $x_*$ and $x_{n_0+1}$, in that order, so the minimum is inside. Since $f''>0$, each branch falls before $x_*$ and rises after it.

At a threshold with $M\ge2$, a rising branch thus meets a falling one. The Fermi level has an upward-pointing cusp at

$$k_FL=(n_0+1)\pi, \tag{11}$$

where $n_0$ counts the subbands filled before the new one.

**Predict:** can the Fermi level of this film drop below the bulk value?

Insert (10) into (9). Since $(n_0+1)(2n_0+1)=2x_*^3/n_0$, the minimum on the branch is

$$f(x_*)=\frac{2x_*}{3n_0}+\frac{x_*}{3n_0}=\frac{x_*}{n_0}.$$

Equation (10) gives $x_*^3>n_0^3$, so $f(x_*)>1$. In this model, with $L$ measured between the hard walls, $E_F>E_\infty$ at every finite width.

## 7. The period

**Predict:** for large $M$, how far apart are successive thresholds?

Write (7) as

$$x_M=M\left[\left(1-\frac1M\right)\left(1+\frac{1}{4M}\right)\right]^{1/3}=M-\frac14+O\!\left(\frac1M\right). \tag{12}$$

The spacing $x_{M+1}-x_M$ tends to 1. Since $L=\pi x/k_\infty$, the spacing in width tends to

$$\Delta L\to\frac{\pi}{k_\infty}=\frac{\lambda_F}{2},\qquad \lambda_F=\frac{2\pi}{k_\infty}. \tag{13}$$

Here $\lambda_F$ is the bulk Fermi wavelength.

The Fermi level itself shows the same period. Let $s=x-n_0$. By (8) and (12), $s$ runs from $-1/4$ to $3/4$ on each branch, up to terms of order $1/x$. It is bounded, so we may expand (9) at large $x$. The two parts are

$$\frac{2x}{3(x-s)}=\frac23\left(1+\frac sx+\frac{s^2}{x^2}\right)+O(x^{-3}),$$

$$\frac{(n_0+1)(2n_0+1)}{6x^2}=\frac13+\frac{3-4s}{6x}+\frac{2s^2-3s+1}{6x^2}.$$

**Predict:** what happens to the terms in $s/x$ when you add these lines?

They cancel. The sum is

$$\frac{E_F}{E_\infty}=1+\frac{1}{2x}+\frac{1}{x^2}\left[\left(s-\frac14\right)^2+\frac{5}{48}\right]+O(x^{-3}). \tag{14}$$

The term $1/(2x)$ is smooth in the width. The square bracket is a chain of parabolic arcs: raising $x$ by 1 raises $n_0$ by 1 and, to leading order, restores $s$. The arcs join at the cusps, where $|s-1/4|=1/2$. The bracket swings by $1/4$, so the oscillation of $E_F/E_\infty$ about its smooth part has a peak-to-valley height that approaches $1/(4x^2)$.

A second property shows the same rhythm. By (3), each occupied subband contributes $m/(\pi\hbar^2)$ to the density of states per area. The film therefore has $n_0m/(\pi\hbar^2L)$ per volume at the Fermi level. Differentiating (1) with respect to energy gives the bulk value $mk_\infty/(\pi^2\hbar^2)$. Their ratio is

$$\frac{D_{\rm film}}{D_{\rm bulk}}=\frac{n_0}{x}=1-\frac{s}{x}.$$

This is a sawtooth that jumps upward when a subband starts to fill, again with asymptotic period $\lambda_F/2$ in width.

## 8. Numerical illustration: a model Ag(100) film on Fe(100)

Consider a contact stack made of an Ag(100) film on Fe(100), and replace the film by the slab derived above. Hard walls stand for both the free surface and the Fe interface, so the model electrons do not enter the Fe. The density is an assumed 6 × 10²² cm$^{-3}$ and the layer spacing an assumed 0.2 nm. The film has 5 layers, and the walls are placed so that $L$ is the number of layers times the spacing. The results belong to this model.

**Step 1: width and bulk reference.** The width is $L=$ 1.00 nm. Equation (1) gives $k_\infty=$ 12.11 nm$^{-1}$ and $E_\infty=$ 5.59 eV. Hence $x=$ 3.855.

**Predict:** use (7) and (8) to find the number of occupied subbands.

**Step 2: filling.** The thresholds are $x_4=$ 3.708 and $x_5=$ 4.718. The value of $x$ lies between them, so $n_0=4$.

**Step 3: Fermi level.** Equation (5) gives $k_F=$ 12.97 nm$^{-1}$, and therefore $E_F=$ 6.41 eV. As a check on (4), $k_FL/\pi=$ 4.129, which lies between 4 and 5.

**Step 4: subband populations.** Equations (2) and (3) give the following values.

| Subband $j$ | Bottom (eV) | $N_j$ (nm$^{-2}$) |
|---|---:|---:|
| 1 | 0.376 | 25.2 |
| 2 | 1.50 | 20.5 |
| 3 | 3.38 | 12.6 |
| 4 | 6.02 | 1.65 |
| 5 | 9.40 | 0 |

The populations add up to $nL=$ 60.0 nm$^{-2}$, as charge counting demands.

**Step 5: shift and period.** The Fermi level lies 0.822 eV above that of the bulk model. The ratio $E_F/E_\infty$ is 1.147 from (5), and (14) without its remainder gives 1.147. The asymptotic period is $\lambda_F/2=$ 0.259 nm. The next cusp, where subband 5 starts to fill, lies at $L=\pi x_5/k_\infty=$ 1.22 nm.